**Equipartition error of the summed acoustic-phonon factors**

With $x=\hbar\omega/k_BT$ and $N=1/(e^x-1)$, the true sum of the absorption and emission factors is $2N+1=\coth(x/2)$, while equipartition gives $2/x$. The loss relative to the true sum is $u(x)=1-(2/x)\tanh(x/2)$, which equals $(3-e)/(e+1)$, or 7.58 percent, at $x=1$. The program asserts the factors against oscillator matrices averaged with Boltzmann weights, and the small-$x$ series by symbolic algebra. It also asserts the angular weights in three and two dimensions and the separate emission and absorption rates, by summing over a narrow Gaussian in energy, and the emission thresholds by root finding. The example is a 50 meV electron in silicon at 50 K, with rough material values. For a bulk band with a single isotropic mass and scattering within one valley only, the output shows a whole-rate underestimate of about 5.7 percent. With silicon's separate light and heavy masses, this figure changes and depends on the electron's direction. For one in-plane phonon in a confined channel, the underestimate is about 9.5 percent. For the same phonon energy, the error of the summed factors falls from 83 percent at 4.2 K to 0.23 percent at 300 K.

## Program and output

```python
"""Acoustic-phonon factors and their equipartition limit.

Result under test: with x = (phonon energy)/(kB*T) and N = 1/(exp(x)-1),
the true sum N + (N+1) equals coth(x/2); equipartition gives 2/x, which is
too small by the fraction u(x) = 1 - (2/x)*tanh(x/2) of the true sum.
At x = 1 this is (3-e)/(e+1), about 7.6 percent.
Symbols: k electron wavenumber, q phonon wavenumber, v sound speed,
m effective mass, E electron kinetic energy, T lattice temperature.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, kB, m0 = const.hbar, const.k, const.m_e
meV = 1e-3 * const.e


def occupation(x):
    return 1.0 / np.expm1(x)


def underestimate(x):
    return 1.0 - (2.0 / x) * np.tanh(x / 2.0)


def weighted_underestimate(x, w_em, w_abs):
    """Loss when emission and absorption carry different weights."""
    n = occupation(x)
    return 1.0 - (w_em + w_abs) / x / (w_em * (n + 1) + w_abs * n)


def gaussian(y, sigma):
    return np.exp(-0.5 * (y / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


# Factors from ladder matrices and Boltzmann weights
def factors_from_matrices(x, levels=400):
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    prob = np.exp(-x * np.arange(levels))
    prob /= prob.sum()
    # element [final, initial]; sum over final states, average over initial
    absorb = np.sum(lower**2, axis=0) @ prob
    emit = np.sum(lower.T**2, axis=0) @ prob
    return absorb, emit


for x in (0.2, 0.5, 1.0, 2.0, 5.0):
    absorb, emit = factors_from_matrices(x)
    assert abs(absorb / occupation(x) - 1) < 1e-9
    assert abs(emit / (occupation(x) + 1) - 1) < 1e-9
    assert abs((absorb + emit) * np.tanh(x / 2) - 1) < 1e-9
    loss = 1 - (2 / x) / (absorb + emit)
    assert loss > 0
    assert abs(loss - underestimate(x)) < 1e-9

absorb1, emit1 = factors_from_matrices(1.0)
loss1 = 1 - 2 / (absorb1 + emit1)
closed1 = (3 - np.e) / (np.e + 1)
assert abs(loss1 - closed1) < 1e-10
assert abs(100 * loss1 - 7.6) < 0.05

# Small-x expansions
X = sp.symbols('x', positive=True)
n_series = sp.series(1 / (sp.exp(X) - 1), X, 0, 3).removeO()
assert sp.expand(n_series - (1 / X - sp.Rational(1, 2) + X / 12)) == 0
exact_sum = (sp.exp(X) + 1) / (sp.exp(X) - 1)
u_series = sp.series(1 - 2 / (X * exact_sum), X, 0, 6).removeO()
assert sp.expand(u_series - (X**2 / 12 - X**4 / 120)) == 0
hand_value = float(u_series.subs(X, 1))

# Silicon example: rough typical material values, chosen conditions
T = 50.0
E = 50.0 * meV
v = 9.0e3
m_light, m_heavy = 0.19 * m0, 0.92 * m0
m = (m_light**2 * m_heavy)**(1 / 3)
lattice_constant = 0.543e-9
optical_energy = 60.0 * meV
fermi_energy, T_electron = 10.0 * meV, 100.0

phonon = kB * T
q = phonon / (hbar * v)
k = np.sqrt(2 * m * E) / hbar

# Three dimensions, isotropic mass, fixed q: equal angular weights
cells = 40000
cosine = -1 + (np.arange(cells) + 0.5) * 2 / cells
sigma = 0.05 * meV
recoil = hbar**2 * q**2 / (2 * m)
slope = hbar**2 * k * q / m
weight_em = gaussian(recoil - slope * cosine + phonon, sigma).sum() * 2 / cells
weight_abs = gaussian(recoil + slope * cosine - phonon, sigma).sum() * 2 / cells
assert abs(weight_em * slope - 1) < 1e-6
assert abs(weight_abs * slope - 1) < 1e-6

# Whole intravalley rate, isotropic mass; p = q/k, energies in units of E
s = hbar * v * k / E
x_per_p = hbar * v * k / (kB * T)
p_em, p_abs = 2 - s, 2 + s
rate_em = quad(lambda p: p**2 * (occupation(x_per_p * p) + 1), 0, p_em)[0]
rate_abs = quad(lambda p: p**2 * occupation(x_per_p * p), 0, p_abs)[0]
rate_exact = rate_em + rate_abs
rate_equi = (p_em**2 + p_abs**2) / (2 * x_per_p)
rate_elastic = 4 / x_per_p
total_loss = 1 - rate_equi / rate_exact
elastic_loss = 1 - rate_elastic / rate_exact

# The same rates by brute force over q and angle, without kinematic limits
n_p, n_c = 1500, 4000
p = ((np.arange(n_p) + 0.5) * 2.2 / n_p)[:, None]
c = (-1 + (np.arange(n_c) + 0.5) * 2 / n_c)[None, :]
cell = (2.2 / n_p) * (2 / n_c)
n_grid = occupation(x_per_p * p)
brute_em = np.sum(p**3 * (n_grid + 1)
                  * gaussian(p**2 - 2 * p * c + s * p, 0.002)) * cell
brute_abs = np.sum(p**3 * n_grid
                   * gaussian(p**2 + 2 * p * c - s * p, 0.002)) * cell
assert abs(2 * brute_em / rate_em - 1) < 5e-3
assert abs(2 * brute_abs / rate_abs - 1) < 5e-3

# Confined channel: in-plane phonon and light in-plane mass
k2 = np.sqrt(2 * m_light * E) / hbar
recoil2 = hbar**2 * q**2 / (2 * m_light)
slope2 = hbar**2 * k2 * q / m_light
cos_em = (recoil2 + phonon) / slope2
cos_abs = (phonon - recoil2) / slope2
w2_em = 1 / np.sqrt(1 - cos_em**2)
w2_abs = 1 / np.sqrt(1 - cos_abs**2)
angle = (np.arange(cells) + 0.5) * 2 * np.pi / cells
step = 2 * np.pi / cells
num_em = gaussian(recoil2 - slope2 * np.cos(angle) + phonon, sigma).sum() * step
num_abs = gaussian(recoil2 + slope2 * np.cos(angle) - phonon, sigma).sum() * step
assert abs(num_em * slope2 / (2 * w2_em) - 1) < 1e-4
assert abs(num_abs * slope2 / (2 * w2_abs) - 1) < 1e-4
confined_loss = weighted_underestimate(1.0, w2_em, w2_abs)


# Least electron energy that permits emission along a principal axis
def threshold(mass):
    return (hbar * q / 2 + mass * v)**2 / (2 * mass)


for mass in (m_light, m_heavy):
    def mismatch(r, mass=mass):
        before = (hbar * q * r)**2 / (2 * mass)
        after = (hbar * q * (r - 1))**2 / (2 * mass)
        return (before - after - phonon) / phonon
    root = brentq(mismatch, 0.0, 10.0)
    found = (hbar * q * root)**2 / (2 * mass)
    assert abs(found / threshold(mass) - 1) < 1e-8
    assert found < E


# Final-state blocking
def fermi(energy):
    return 1 / (np.exp((energy - fermi_energy) / (kB * T_electron)) + 1)


free_em, free_abs = 1 - fermi(E - phonon), 1 - fermi(E + phonon)
blocked_sum = free_em * emit1 + free_abs * absorb1
blocked_loss = weighted_underestimate(1.0, free_em, free_abs)

# Sine-law dispersion with zone edge at 2*pi/lattice_constant
d = lattice_constant / 2
phonon_bent = hbar * (2 * v / d) * np.sin(q * d / 2)
bent_loss = underestimate(phonon_bent / (kB * T))
assert E < optical_energy

print(f"Absorption factor N at x=1: {absorb1:.4f}")
print(f"Emission factor N+1 at x=1: {emit1:.4f}")
print(f"True sum at x=1: {absorb1 + emit1:.4f}")
print(f"Equipartition sum at x=1: {2 / 1.0:.4f}")
print(f"Underestimate, of true sum: {100 * loss1:.3f} %")
print(f"True sum above equipartition: {100 * ((absorb1 + emit1) / 2 - 1):.2f} %")
print(f"Two-term series for underestimate: {100 * hand_value:.2f} %")
print(f"Absorption alone, equipartition too large: {100 * (1 / absorb1 - 1):.1f} %")
print(f"Emission alone, equipartition too small: {100 * (1 - 1 / emit1):.1f} %")
print(f"Lattice temperature: {T:.1f} K")
print(f"Electron kinetic energy: {E / meV:.1f} meV")
print(f"Sound speed (rough): {v / 1e3:.1f} nm/ps")
print(f"Light mass (rough): {m_light / m0:.2f} m0")
print(f"Heavy mass (rough): {m_heavy / m0:.2f} m0")
print(f"Density-of-states mass per valley: {m / m0:.3f} m0")
print(f"Phonon energy = kB*T: {phonon / meV:.3f} meV")
print(f"Phonon wavenumber q: {q * 1e-9:.3f} 1/nm")
print(f"Electron wavenumber k: {k * 1e-9:.3f} 1/nm")
print(f"Largest q for emission: {p_em * k * 1e-9:.3f} 1/nm")
print(f"Largest q for absorption: {p_abs * k * 1e-9:.3f} 1/nm")
print(f"3D angular weight (isotropic mass), emission/absorption: {weight_em / weight_abs:.5f}")
print(f"Whole-rate underestimate (isotropic mass), exact limits: {100 * total_loss:.2f} %")
print(f"Whole-rate underestimate (isotropic mass), elastic formula: {100 * elastic_loss:.2f} %")
print(f"2D angular weight, emission/absorption: {w2_em / w2_abs:.3f}")
print(f"2D in-plane phonon underestimate: {100 * confined_loss:.2f} %")
print(f"Emission threshold, light axis: {threshold(m_light) / meV:.1f} meV")
print(f"Emission threshold, heavy axis: {threshold(m_heavy) / meV:.1f} meV")
print(f"Fermi energy (chosen): {fermi_energy / meV:.1f} meV")
print(f"Electron temperature (chosen): {T_electron:.1f} K")
print(f"Blocking lowers true sum by: {100 * (1 - blocked_sum / (absorb1 + emit1)):.2f} %")
print(f"Underestimate with blocking: {100 * blocked_loss:.2f} %")
print(f"Lattice constant (rough): {lattice_constant * 1e9:.3f} nm")
print(f"Phonon energy with dispersion: {phonon_bent / meV:.3f} meV")
print(f"Underestimate with dispersion: {100 * bent_loss:.2f} %")
print(f"Optical phonon energy (rough): {optical_energy / meV:.1f} meV")
print(f"Optical phonon occupation: {occupation(optical_energy / (kB * T)):.2e}")
for temp in (4.2, 20.0, 50.0, 60.0, 77.0, 300.0):
    ratio = phonon / (kB * temp)
    print(f"Same phonon at {temp:.1f} K: x = {ratio:.3f}, "
          f"underestimate {100 * underestimate(ratio):.2f} %")
print("all assertions hold")
```

Printed output:

```
Absorption factor N at x=1: 0.5820
Emission factor N+1 at x=1: 1.5820
True sum at x=1: 2.1640
Equipartition sum at x=1: 2.0000
Underestimate, of true sum: 7.577 %
True sum above equipartition: 8.20 %
Two-term series for underestimate: 7.50 %
Absorption alone, equipartition too large: 71.8 %
Emission alone, equipartition too small: 36.8 %
Lattice temperature: 50.0 K
Electron kinetic energy: 50.0 meV
Sound speed (rough): 9.0 nm/ps
Light mass (rough): 0.19 m0
Heavy mass (rough): 0.92 m0
Density-of-states mass per valley: 0.321 m0
Phonon energy = kB*T: 4.309 meV
Phonon wavenumber q: 0.727 1/nm
Electron wavenumber k: 0.649 1/nm
Largest q for emission: 1.249 1/nm
Largest q for absorption: 1.349 1/nm
3D angular weight (isotropic mass), emission/absorption: 1.00000
Whole-rate underestimate (isotropic mass), exact limits: 5.72 %
Whole-rate underestimate (isotropic mass), elastic formula: 5.86 %
2D angular weight, emission/absorption: 1.097
2D in-plane phonon underestimate: 9.50 %
Emission threshold, light axis: 28.7 meV
Emission threshold, heavy axis: 7.8 meV
Fermi energy (chosen): 10.0 meV
Electron temperature (chosen): 100.0 K
Blocking lowers true sum by: 1.30 %
Underestimate with blocking: 7.36 %
Lattice constant (rough): 0.543 nm
Phonon energy with dispersion: 4.302 meV
Underestimate with dispersion: 7.55 %
Optical phonon energy (rough): 60.0 meV
Optical phonon occupation: 8.96e-07
Same phonon at 4.2 K: x = 11.905, underestimate 83.20 %
Same phonon at 20.0 K: x = 2.500, underestimate 32.14 %
Same phonon at 50.0 K: x = 1.000, underestimate 7.58 %
Same phonon at 60.0 K: x = 0.833, underestimate 5.41 %
Same phonon at 77.0 K: x = 0.649, underestimate 3.37 %
Same phonon at 300.0 K: x = 0.167, underestimate 0.23 %
all assertions hold
```
